# Hydrogen's (+/−) level as the mean of its one-electron levels: a program that tests the result

```python
"""
Result under test: for hydrogen in an oxide, the thermodynamic levels obey
    eps(+/-) = [eps(+/0) + eps(0/-)] / 2,
also when neutral hydrogen is never the lowest-energy charge state.

Model: n = 0, 1, 2 electrons in one orbital represent H+, H0, H-.
Charge q = 1 - n. Q is a dimensionless lattice coordinate. Energies are in eV.
ORBITAL is the orbital energy above the valence-band maximum, REPULSION the
bare electron repulsion, S the relaxation energy of H0 at zero stiffening, and
BASE the formation energy of H+ with the Fermi level at the valence-band
maximum.
'stiffening' makes the lattice stiffness depend on the electron number.
Levels are found as crossings of numerically minimized formation energies, or
of populations from a sum over electronic states and an integral over Q.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import logsumexp

GAP, ORBITAL, REPULSION, BASE = 3.2, 2.4, 1.0, 0.2
STRONG, WEAK = 0.8, 0.2
TEMPERATURE = 300.0
KT = constants.k * TEMPERATURE / constants.e
MICROSTATES = [(0, 0), (1, 0), (0, 1), (1, 1)]
Q_GRID = np.linspace(-5.0, 8.0, 10001)


def microstate_energy(up, down, Q, S, stiffening=0.0):
    n = up + down
    electronic = ORBITAL * n + REPULSION * up * down
    lattice = S * (1 + stiffening * n) * Q**2 - 2 * S * n * Q
    return BASE + electronic + lattice


def surface(n, Q, S, stiffening=0.0):
    return min(microstate_energy(u, d, Q, S, stiffening)
               for u, d in MICROSTATES if u + d == n)


def relax(n, S, stiffening=0.0):
    found = minimize_scalar(lambda Q: surface(n, Q, S, stiffening),
                            bounds=(-3, 5), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, found.fun


def crossing(energy_1, n_1, energy_2, n_2, mu_H=0.0):
    """Fermi level at which two formation energies are equal."""
    def difference(fermi):
        first = energy_1 - mu_H + (1 - n_1) * fermi
        second = energy_2 - mu_H + (1 - n_2) * fermi
        return first - second
    return brentq(difference, -20, 20, xtol=1e-12)


def three_levels(energies, mu_H=0.0):
    plus, neutral, minus = energies
    return (crossing(plus, 0, neutral, 1, mu_H),
            crossing(neutral, 1, minus, 2, mu_H),
            crossing(plus, 0, minus, 2, mu_H))


def log_population(n, fermi, S, stiffening=0.0):
    terms = [-(microstate_energy(u, d, Q_GRID, S, stiffening)
               + (1 - n) * fermi) / KT
             for u, d in MICROSTATES if u + d == n]
    return logsumexp(np.concatenate(terms))


def thermal_level(n_1, n_2, S, stiffening=0.0):
    return brentq(lambda f: log_population(n_1, f, S, stiffening)
                  - log_population(n_2, f, S, stiffening),
                  -10, 10, xtol=1e-12)


def mean_charge(fermi, S):
    logs = np.array([log_population(n, fermi, S) for n in range(3)])
    weights = np.exp(logs - logsumexp(logs))
    return weights[0] - weights[2]


print(f"Band gap: {GAP:.2f} eV")
print(f"Orbital energy: {ORBITAL:.2f} eV")
print(f"Bare repulsion U: {REPULSION:.2f} eV")
print(f"H+ formation energy at E_F = 0: {BASE:.2f} eV")

fermi_grid = np.linspace(0, GAP, 3201)
results = {}
for name, S in (("strong", STRONG), ("weak", WEAK)):
    relaxed = [relax(n, S) for n in range(3)]
    positions = np.array([item[0] for item in relaxed])
    energies = np.array([item[1] for item in relaxed])
    donor, acceptor, double = three_levels(energies)
    u_eff = energies[0] + energies[2] - 2 * energies[1]
    results[name] = (energies, positions, donor, acceptor, double, u_eff)

    # The mean rule and the closed formulas of the relaxation model.
    assert abs(double - (donor + acceptor) / 2) < 1e-9
    assert np.allclose(positions, [0, 1, 2], atol=1e-6)
    assert abs(donor - (ORBITAL - S)) < 1e-9
    assert abs(acceptor - (ORBITAL + REPULSION - 3 * S)) < 1e-9
    assert abs(double - (ORBITAL + REPULSION / 2 - 2 * S)) < 1e-9
    assert abs(u_eff - (REPULSION - 2 * S)) < 1e-9
    assert abs(acceptor - donor - u_eff) < 1e-9
    assert np.allclose(three_levels(energies, mu_H=-0.7),
                       (donor, acceptor, double), atol=1e-9)

    # Stability from a direct scan of all three formation energies.
    formation = np.array([energies[n] + (1 - n) * fermi_grid
                          for n in range(3)])
    lowest = np.argmin(formation, axis=0)
    window = np.count_nonzero(lowest == 1) * (fermi_grid[1] - fermi_grid[0])
    assert abs(window - max(u_eff, 0)) < 0.0021  # two grid spacings
    assert 0 in lowest and 2 in lowest
    at_double = [energies[n] + (1 - n) * double for n in range(3)]
    assert abs(at_double[1] - at_double[0] + u_eff / 2) < 1e-9

    print(f"[{name}] relaxation energy S: {S:.2f} eV")
    for label, Q, energy in zip(("H+", "H0", "H-"), positions, energies):
        print(f"[{name}] {label}: Q = {Q:.2f} (dimensionless), "
              f"E at E_F=0 = {energy:.3f} eV")
    print(f"[{name}] level (+/0): {donor:.3f} eV")
    print(f"[{name}] level (0/-): {acceptor:.3f} eV")
    print(f"[{name}] level (+/-): {double:.3f} eV")
    print(f"[{name}] mean of one-electron levels: "
          f"{(donor + acceptor) / 2:.3f} eV")
    print(f"[{name}] U_eff: {u_eff:.3f} eV")
    print(f"[{name}] scanned H0 stability window: {window:.2f} eV")
    print(f"[{name}] at (+/-): H+ {at_double[0]:.3f}, "
          f"H0 {at_double[1]:.3f}, H- {at_double[2]:.3f} eV")

energies, positions, donor, acceptor, double, u_eff = results["strong"]

# A common frozen neutral reference changes both levels but not their mean.
for frozen_Q in (0.0, 0.5, 2.0):
    neutral = surface(1, frozen_Q, STRONG)
    d, a, _ = three_levels((energies[0], neutral, energies[2]))
    assert abs((d + a) / 2 - double) < 1e-9
    print(f"Frozen H0 at Q={frozen_Q:.1f}: (+/0) {d:.3f}, "
          f"(0/-) {a:.3f}, mean {(d + a) / 2:.3f} eV")

# Unequal neutral energies must break the rule by half their difference.
neutral_a = surface(1, 0.0, STRONG)
mixed_donor = crossing(energies[0], 0, neutral_a, 1)
mixed_error = (mixed_donor + acceptor) / 2 - double
assert abs(mixed_error - (neutral_a - energies[1]) / 2) < 1e-9
assert abs(mixed_error) > 0.1
print(f"Mixed reference: H0 energies {neutral_a:.3f} and "
      f"{energies[1]:.3f} eV")
print(f"Mixed-reference error of the mean: {mixed_error:+.3f} eV")


def vertical(n, Q):
    return crossing(surface(n, Q, STRONG), n,
                    surface(n + 1, Q, STRONG), n + 1)


capture = [vertical(0, positions[0]), vertical(1, positions[1])]
emission = [vertical(0, positions[1]), vertical(1, positions[2])]
assert abs(np.mean(capture) - double - STRONG) < 1e-6
assert abs(np.mean(emission) - double + STRONG) < 1e-6
for label, pair in (("capture", capture), ("emission", emission)):
    print(f"Vertical {label}: (+/0) {pair[0]:.3f}, (0/-) {pair[1]:.3f}, "
          f"mean {np.mean(pair):.3f} eV")

# Finite temperature: equal populations define the levels.
hot_donor = thermal_level(0, 1, STRONG)
hot_acceptor = thermal_level(1, 2, STRONG)
hot_double = thermal_level(0, 2, STRONG)
assert abs(hot_double - (hot_donor + hot_acceptor) / 2) < 1e-9
assert abs(hot_donor - donor + KT * np.log(2)) < 1e-8
assert abs(hot_acceptor - acceptor - KT * np.log(2)) < 1e-8
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Thermal energy kT: {KT:.5f} eV")
print(f"Spin shift kT ln 2: {KT * np.log(2):.4f} eV")
print(f"Thermal level (+/0): {hot_donor:.4f} eV")
print(f"Thermal level (0/-): {hot_acceptor:.4f} eV")
print(f"Thermal level (+/-): {hot_double:.4f} eV")

# Charge neutrality with hydrogen as the only charged species.
pinned = brentq(lambda f: mean_charge(f, STRONG), 0, GAP, xtol=1e-12)
ratio = np.exp(log_population(1, pinned, STRONG)
               - log_population(0, pinned, STRONG))
assert abs(pinned - hot_double) < 1e-8
assert abs(ratio / (2 * np.exp(u_eff / (2 * KT))) - 1) < 1e-6
print(f"Fermi level from hydrogen neutrality: {pinned:.4f} eV")
print(f"Population ratio H0/H+ there: {ratio:.2e} (dimensionless)")

# Unequal stiffnesses add vibrational entropy; the mean rule must survive.
stiffening = 0.5
soft_energies = [relax(n, STRONG, stiffening)[1] for n in range(3)]
cold_soft = three_levels(soft_energies)[2]
soft_donor = thermal_level(0, 1, STRONG, stiffening)
soft_acceptor = thermal_level(1, 2, STRONG, stiffening)
soft_double = thermal_level(0, 2, STRONG, stiffening)
stiffness_ratio = 1 + 2 * stiffening
entropy_shift = soft_double - cold_soft
assert abs(soft_double - (soft_donor + soft_acceptor) / 2) < 1e-9
assert abs(entropy_shift - KT * np.log(stiffness_ratio) / 4) < 1e-8
print(f"Stiffness ratio K-/K+: {stiffness_ratio:.1f} (dimensionless)")
print(f"Unequal stiffness, thermal (+/0): {soft_donor:.4f} eV")
print(f"Unequal stiffness, thermal (0/-): {soft_acceptor:.4f} eV")
print(f"Unequal stiffness, thermal (+/-): {soft_double:.4f} eV")
print(f"Entropy shift of (+/-): {entropy_shift:.4f} eV")

print("ALL CHECKS PASSED")
```

Printed output:

```
Band gap: 3.20 eV
Orbital energy: 2.40 eV
Bare repulsion U: 1.00 eV
H+ formation energy at E_F = 0: 0.20 eV
[strong] relaxation energy S: 0.80 eV
[strong] H+: Q = 0.00 (dimensionless), E at E_F=0 = 0.200 eV
[strong] H0: Q = 1.00 (dimensionless), E at E_F=0 = 1.800 eV
[strong] H-: Q = 2.00 (dimensionless), E at E_F=0 = 2.800 eV
[strong] level (+/0): 1.600 eV
[strong] level (0/-): 1.000 eV
[strong] level (+/-): 1.300 eV
[strong] mean of one-electron levels: 1.300 eV
[strong] U_eff: -0.600 eV
[strong] scanned H0 stability window: 0.00 eV
[strong] at (+/-): H+ 1.500, H0 1.800, H- 1.500 eV
[weak] relaxation energy S: 0.20 eV
[weak] H+: Q = 0.00 (dimensionless), E at E_F=0 = 0.200 eV
[weak] H0: Q = 1.00 (dimensionless), E at E_F=0 = 2.400 eV
[weak] H-: Q = 2.00 (dimensionless), E at E_F=0 = 5.200 eV
[weak] level (+/0): 2.200 eV
[weak] level (0/-): 2.800 eV
[weak] level (+/-): 2.500 eV
[weak] mean of one-electron levels: 2.500 eV
[weak] U_eff: 0.600 eV
[weak] scanned H0 stability window: 0.60 eV
[weak] at (+/-): H+ 2.700, H0 2.400, H- 2.700 eV
Frozen H0 at Q=0.0: (+/0) 2.400, (0/-) 0.200, mean 1.300 eV
Frozen H0 at Q=0.5: (+/0) 1.800, (0/-) 0.800, mean 1.300 eV
Frozen H0 at Q=2.0: (+/0) 2.400, (0/-) 0.200, mean 1.300 eV
Mixed reference: H0 energies 2.600 and 1.800 eV
Mixed-reference error of the mean: +0.400 eV
Vertical capture: (+/0) 2.400, (0/-) 1.800, mean 2.100 eV
Vertical emission: (+/0) 0.800, (0/-) 0.200, mean 0.500 eV
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Spin shift kT ln 2: 0.0179 eV
Thermal level (+/0): 1.5821 eV
Thermal level (0/-): 1.0179 eV
Thermal level (+/-): 1.3000 eV
Fermi level from hydrogen neutrality: 1.3000 eV
Population ratio H0/H+ there: 1.82e-05 (dimensionless)
Stiffness ratio K-/K+: 2.0 (dimensionless)
Unequal stiffness, thermal (+/0): 1.8540 eV
Unequal stiffness, thermal (0/-): 2.3550 eV
Unequal stiffness, thermal (+/-): 2.1045 eV
Entropy shift of (+/-): 0.0045 eV
ALL CHECKS PASSED
```
